Width of a Pair-Distance Peak After Sharp Truncation at Q

**1. Waves in phase at one point**

Start with a peak at the origin of a line. Add cosine waves of equal weight, with every wavevector q from 0 to Q:

K(x) = (1/π) ∫₀^Q cos(qx) dq = sin(Qx)/(πx).

At x = 0 every cosine equals 1, so the height is K(0) = Q/π. Away from the origin the waves lose step. The fastest has turned through the phase Qx, and once this phase is a few radians the sum has fallen well below its maximum. The width must therefore be a number divided by Q. To find the number, write X = Qx and

K = (Q/π) s(X), s(X) = sin X/X, s(0) = 1.

Half height is reached where s(X) = 1/2, or

sin X = X/2.

There is one positive solution. The derivative of s is (X cos X − sin X)/X². Its numerator is zero at X = 0 and has derivative −X sin X, which is negative between 0 and π. Hence s falls steadily from 1 to 0 on that interval and crosses 1/2 once. For X ≥ π, |s| ≤ 1/π, which is less than 1/2, so no later ripple reaches half height.

Newton's method for sin X − X/2 = 0 is

X_new = X − (sin X − X/2)/(cos X − 1/2).

Starting from 2, it gives 1.9010, 1.89551 and 1.895494. Call the root x₁. Since s is even, the other half-height point is −x₁, and the full width at half maximum is

W = 2x₁/Q = 3.791/Q.

Limit Q → ∞: the area of K over the whole line is (1/π)∫ sin X/X dX = 1 for any Q, while the height grows as Q and the width shrinks as 1/Q. The peak becomes a delta function. The finite width comes from the missing waves above Q.

**2. From the line to a pair distance**

A scattering experiment on an amorphous solid does not supply these cosines directly. Take identical atoms, each with N neighbours at distance r₀, and let S(q) be the structure factor, normalized so that an atom's scattering with itself contributes 1. The solid has no preferred direction, so the phase factor of a pair is averaged over directions. With u the cosine of the angle between the wavevector and the pair,

(1/2) ∫₋₁¹ exp(iqr₀u) du = sin(qr₀)/(qr₀).

The N neighbours therefore give

S(q) − 1 = N sin(qr₀)/(qr₀).

Define F(q) = q[S(q) − 1]. Then

F(q) = A sin(qr₀), A = N/r₀.

The sine transform and its inverse are taken as

G(r) = (2/π) ∫₀^∞ F(q) sin(qr) dq,
F(q) = ∫₀^∞ G(r) sin(qr) dr.

Putting G(r) = A δ(r − r₀) into the second line returns A sin(qr₀), so an infinitely narrow peak of area A in G is what the neighbours produce. In a compound, each kind of pair also carries a product of scattering strengths. If these do not depend on q, as for neutrons scattered by nuclei, they change A and leave the shape alone.

Now keep the data at full weight up to Q and drop the rest:

G_Q(r) = (2A/π) ∫₀^Q sin(qr₀) sin(qr) dq.

Use 2 sin α sin β = cos(α − β) − cos(α + β):

G_Q(r) = (A/π) ∫₀^Q {cos[q(r − r₀)] − cos[q(r + r₀)]} dq
= A [K(r − r₀) − K(r + r₀)].

The first term is the peak of section 1, moved to r₀. The second is an inverted image centred at −r₀. It is there because a sum of sines is odd in r. Its centre lies outside the physical range r > 0, but its ripples reach into it.

Near r₀ the image is smaller than the peak by a factor of order 1/(2Qr₀). For Qr₀ ≫ 1 it can be dropped, and then

G_Q(r) ≈ (A/π) sin[Q(r − r₀)]/(r − r₀), W ≈ 3.79/Q.

This is the result sought. The width depends neither on r₀ nor on N at this order.

Opposite limit, Qr₀ ≪ 1: here sin(qr₀) ≈ qr₀ throughout the range, and

G_Q(r) ≈ (2Ar₀/π) ∫₀^Q q sin(qr) dq.

Since Ar₀ = N, the distance r₀ has dropped out altogether. The curve still has maxima, but Q alone sets their positions. The width formula then has no meaning as the width of a peak at r₀.

**3. How good is the approximation?**

Set X = Q(r − r₀) and a = 2Qr₀. Without approximation,

G_Q = (AQ/π) g(X), g(X) = s(X) − sin(X + a)/(X + a).

For large a and X of order 1, replace 1/(X + a) by 1/a. The error is of order 1/a²:

g(X) ≈ s(X) − sin(X + a)/a.

First find the maximum. Near zero s ≈ 1 − X²/6, so g′ = 0 gives −X/3 = cos(X + a)/a, or X ≈ −3 cos a/a. This displacement is of first order in 1/a, but since s is flat at its top, it changes the height only at second order. Thus

maximum of g ≈ 1 − sin a/a,
half of it ≈ 1/2 − sin a/(2a).

Next find the two half-height points. From s′ = (cos X − s)/X, the slope at x₁ is

s′(x₁) = (cos x₁ − 1/2)/x₁ = −m, m = 0.4321.

On the right put X = x₁ + δ₊:

1/2 − mδ₊ − sin(a + x₁)/a = 1/2 − sin a/(2a),
δ₊ = [sin a/2 − sin(a + x₁)]/(ma).

On the left put X = −x₁ + δ₋, where the slope is +m:

1/2 + mδ₋ − sin(a − x₁)/a = 1/2 − sin a/(2a),
δ₋ = [sin(a − x₁) − sin a/2]/(ma).

The width in X grows by δ₊ − δ₋. Since sin(a + x₁) + sin(a − x₁) = 2 sin a cos x₁,

δ₊ − δ₋ = sin a (1 − 2 cos x₁)/(ma).

The definition of m gives 1 − 2 cos x₁ = 2mx₁, so m cancels:

δ₊ − δ₋ = 2x₁ sin a/a.

Dividing by the unperturbed width 2x₁ gives

W = (3.791/Q) [1 + sin(2Qr₀)/(2Qr₀) + O(1/(Qr₀)²)].

The image can widen or narrow the peak, depending on its phase at r₀.

This was tested by computing F from the directional average, transforming it numerically up to Q, and measuring the width on the resulting curve. At Qr₀ = 10.2 the relative excess over 2x₁/Q is +0.055, against +0.049 from the first-order term. At 30.6 the two are −0.0158 and −0.0163, and at 60.5 they are +0.0084 and +0.0083. At 17.3 they are −0.0046 and −0.0012: there sin a is nearly zero, the first-order term almost vanishes, and second-order terms supply most of a small correction.

One change of plotting convention can be settled in the same way. If rG is plotted instead of G, the peak is multiplied by r/r₀ = 1 + X/(Qr₀). At X = ±x₁ this raises the right flank and lowers the left one by x₁/(2Qr₀). Both half-height points move to the right by x₁/(2mQr₀), and the width is unchanged at first order.

**4. The floor under the peak**

Half height needs a zero level. For one kind of atom with number density ρ and pair distribution g₂(r),

G(r) = 4πρr[g₂(r) − 1].

Where no pairs exist, G is not zero but follows the line −4πρr. The peak stands on a zero floor in

T(r) = G(r) + 4πρr = 4πρr g₂(r).

Its area there is again A: the neighbour count is N = ∫ rT dr, so a sharp shell gives T = (N/r₀) δ(r − r₀).

Does truncation distort the line? Damp it slowly, as r exp(−εr²), and let ε go to zero at the end. Start from

∫₀^∞ exp(−εr²) cos(qr) dr = (1/2)√(π/ε) exp(−q²/4ε).

Taking −d/dq of both sides gives

∫₀^∞ r exp(−εr²) sin(qr) dr = [√π q/(4ε^(3/2))] exp(−q²/4ε).

As ε → 0 this crowds towards q = 0, and a cut at fixed Q removes a part no larger than exp(−Q²/4ε)/√(πε), which vanishes. The line passes through unchanged. One may therefore add 4πρr after truncation and measure the width of the peak in T from zero. Measured in G from G = 0, the same peak would have a different apparent half height.

**5. Ripples, and a softer cut**

The sharp cut also leaves ripples. The extrema of s satisfy X cos X = sin X, that is, tan X = X. The first positive solution is X = 4.493, where s = −0.217. In this leading approximation each side of the peak has a negative lobe of 22 percent of the peak height, at a distance 4.49/Q from the centre. The positive ripples that follow could be mistaken for weak pair distances. Around an infinitely narrow peak their distance from the centre changes as 1/Q; for a peak with a width of its own this holds only roughly. The maximum of a well-separated real peak, by contrast, stays close to its true distance. The image and the ripples of other peaks shift it by an amount that is small compared with the peak width, though it can still matter when a bond length is read off precisely.

To see which feature belongs to the sharpness of the cut, let the weight fall linearly to zero, as 1 − q/Q. Integration by parts gives

(1/π) ∫₀^Q (1 − q/Q) cos(qx) dq = (1 − cos Qx)/(πQx²).

This is nowhere negative, so the negative lobes are gone as long as the small image is left out. Relative to its height Q/(2π) the new peak is 2(1 − cos X)/X². At X = x₁, where cos x₁ = 1/2 − mx₁ = −0.319, it still has the value 0.73. Its half-height point lies farther out, so the peak is wider at the same Q. The constant 3.79 therefore belongs to the sharp cut and must not be used with data that have been multiplied by a tapering window.

**6. A peak with its own width**

Atoms vibrate, and in an amorphous solid the bonds also differ from place to place. Let the distance be r₀ + ξ, with ξ Gaussian of standard deviation σ, at fixed area A. In the average of sin(qr₀ + qξ) the part odd in ξ drops out:

⟨sin(qr₀ + qξ)⟩ = sin(qr₀) ⟨cos qξ⟩ = sin(qr₀) exp(−q²σ²/2).

Without the image, and with v = q/Q and τ = σQ, the peak is now

(AQ/π) p(X), p(X) = ∫₀¹ exp(−τ²v²/2) cos(vX) dv.

For τ ≫ 1 the data have died out before the cut. The peak is then the Gaussian of the distances, of width 2√(2 ln 2) σ = 2.355σ, and Q no longer matters. For τ ≪ 1 expand the exponential. Since s″(X) = −∫₀¹ v² cos(vX) dv,

p(X) ≈ s(X) + (τ²/2) s″(X).

At the top s″(0) = −1/3, so the height is 1 − τ²/6 and half of it is 1/2 − τ²/12. Differentiating Xs = sin X twice gives s″ = −s − 2s′/X, hence

s″(x₁) = −1/2 + 2m/x₁ = −0.044.

The half-height point x₁ + δ obeys

1/2 − mδ − 0.022τ² = 1/2 − τ²/12,
δ = 0.142τ².

The relative increase in width is δ/x₁:

W ≈ (3.791/Q)(1 + 0.075τ²), τ ≪ 1.

Adding the two widths as a sum of squares would give a relative increase of (1/2)(2.355/3.791)²τ² = 0.193τ², more than twice as much. That rule holds for two Gaussians, and the truncation peak is not one.

**7. Si–O in amorphous SiO₂**

Consider the Si–O distance in bulk amorphous SiO₂, seen by neutrons at room temperature. Rough typical values are r₀ = 0.161 nm, four O neighbours per Si, and Q = 200 nm⁻¹. The leading formula gives

W = 3.791/(200 nm⁻¹) = 0.01895 nm = 0.358 bohr.

Here Qr₀ = 32.2 and a = 64.4. Since a exceeds 20π by 1.57, sin a is close to 1: the image widens the peak by nearly as much as it can at this size of a. The first-order correction is 1/64.4 = 0.0155, and the numerical transform gives an excess of 0.0161 and a width of 0.01926 nm. The height per unit area drops from Q/π = 63.66 nm⁻¹ to 62.67 nm⁻¹, in agreement with the factor 1 − sin a/a. The maximum stays at 0.1610 nm because cos a, which controls its displacement, is nearly zero.

The first negative lobe on the far side lies at 0.1838 nm, with a depth of 21.8 percent of the peak height. The leading estimate of its place is 0.161 + 4.493/200 = 0.1835 nm.

With r₀ held fixed, Q = 100 nm⁻¹ gives 0.0379 nm from the formula and 0.0388 nm from the transform. At Q = 400 nm⁻¹ both give 0.00948 nm; there a = 128.8 lies close to 41π, and the first-order image correction nearly vanishes.

Real SiO₂ breaks the assumption of an infinitely narrow peak. A rough spread of σ = 0.005 nm has a width of its own of 0.01177 nm. At Q = 200 nm⁻¹ this means τ = 1, no longer small, yet the estimate of section 6 still serves: it predicts an increase of 7.5 percent over the truncated sharp peak, and the transform gives 0.02073 nm, or 7.6 percent. Agreement this close is partly accidental, because two omissions partly cancel. Without the image, higher orders in τ raise the increase to 7.9 percent. The image widens the sharp peak by 1.6 percent but the spread peak by only 1.35 percent, which brings the ratio back to 7.6. The sum of squares would give 0.02257 nm. The height per unit area falls to 53.9 nm⁻¹.

Two further effects are smaller for these numbers. A Gaussian relative blur of 0.5 percent in q, applied to sin(qr₀), averages its phase just as a spread 0.005r₀ = 0.0008 nm would. Acting alone on the sharp peak, it changes the width from 0.01926 to 0.01930 nm. The neighbouring O–O peak, taken at 0.263 nm with six neighbours and a spread of 0.009 nm, sends its ripples under the Si–O peak. With rough scattering lengths of 4.1 fm for Si and 5.8 fm for O, its area is 1.30 times that of the Si–O peak. Including it together with the Si–O spread reduces the width from 0.02073 to 0.02036 nm. The sign and size of this change belong to these distances and this Q, since the phase of the ripple under the Si–O peak depends on both. For Q between 180 and 220 nm⁻¹ it stays within about ±2 percent, but over the range 80 to 322 nm⁻¹ it runs from about −11 to +14 percent.

At Q = 200 nm⁻¹ the width in the model with all these distances and spreads thus differs from 3.79/Q by about 7 percent; the figure changes with Q. It still omits Si–Si and more distant pairs. For X-rays the scattering strengths vary with q; unless that variation is divided out, it reshapes F before the cut and the constant changes.

As long as truncation dominates, raising Q narrows the observed peak on the whole, though not steadily. The image makes the narrowing nearly stall where cos a is close to 1, and ripples of neighbouring peaks can reverse it over a short range: with the O–O peak included, the width grows from 0.0411 to 0.0426 nm between Q = 88.5 and 103.5 nm⁻¹. For the assumed spread, the truncation width equals the spread's own width at

Q = 3.791/(0.01177 nm) = 322 nm⁻¹.

Well above this value the observed width tends to that of the distances themselves, and 3.79/Q no longer describes it. The computed widths and heights are listed in the numerical output below.

Computed values

```
Newton iterates for x1: 2.000000 1.900996 1.895512 1.895494
half-height root x1 = 1.895494
width constant 2*x1 = 3.790989
slope of sin(x)/x at x1 = -0.43209
first minimum at x = 4.49341, relative depth = -0.21723
Q*r0 | direct W*Q | relative excess | sin(2Qr0)/(2Qr0)
10.2 | 3.99934 | +0.05496 | +0.04901
17.3 | 3.77356 | -0.00460 | -0.00123
30.6 | 3.73106 | -0.01581 | -0.01631
60.5 | 3.82280 | +0.00839 | +0.00825
Example: Si-O in amorphous SiO2
r0 = 0.161 nm, neighbours = 4, Q = 200 1/nm
Q*r0 = 32.20, 2*Q*r0 = 64.40
width from 2*x1/Q = 0.01895 nm
same width in bohr = 0.3582 bohr
width from direct transform = 0.01926 nm
relative excess, direct = +0.01606
relative excess, first order = +0.01553
position of maximum = 0.16100 nm
height per unit area, direct = 62.673 1/nm
height per unit area, Q/pi = 63.662 1/nm
first minimum on far side at r = 0.18380 nm
its depth relative to peak = -0.2179
Q = 100 1/nm: law 0.03791 nm, direct 0.03881 nm
Q = 400 1/nm: law 0.00948 nm, direct 0.00948 nm
Neglected effects at the example's Q
Si-O spread sigma = 0.005 nm, own width = 0.01177 nm
width, truncation and spread = 0.02073 nm
root of summed squares, for comparison = 0.02257 nm
height per unit area with spread = 53.871 1/nm
relative q blur = 0.005, width with blur only = 0.01930 nm
O-O: r = 0.263 nm, sigma = 0.009 nm, neighbours = 6
scattering lengths: Si 4.1 fm, O 5.8 fm
O-O to Si-O peak area ratio = 1.299
width, truncation, spread and O-O = 0.02036 nm
Q where truncation width equals spread width = 322.0 1/nm
```
